**Finite dimer lifetimes and intermediate island-size distributions**

The program tests the ranked-size formula $u(q)=(1-w)\frac32(1-q^2)+w\frac43(1-q^3)$, with $w=3x/(4+3x)$ and $x=KN/F$. Here $u$ is island size divided by mean size, $q$ the fraction of islands that are larger, $K$ the net dimer dissociation rate, which counts only final separations, $N$ the island density per site and $F$ the flux per site. It asserts agreement with a numerically integrated rate-equation hierarchy in island density and ranked sizes, and, for the runs with the largest mean sizes, in the variance left after subtracting random growth noise and in one histogram height. It also asserts the effective nucleation order and the variance of the pure curves. In lattice simulations with diffusing atoms and breaking dimers, it asserts that the variance falls as the dissociation rate rises and that the intermediate ranked fifths lie between the outer runs within an allowance of 0.02 in $u$. At the tested ranks $q=0.3$, 0.5, 0.7 and 0.9, the output shows errors of up to about 0.008 of the mean size for the three largest-size hierarchy runs, and 0.025 for the smaller one. Errors are larger near $q=0$: at $q=0.01$ they are 0.05 to 0.06 for the three largest-size runs. For the rough cold-metal example at 150 K, using the bare bond-breaking rate as $K$ gives an ideal apparent critical size of 1.34, with a sampling spread of 0.32 for an image of 270 islands. Only about one separation in six is final, however, so the stated energies give $x\approx0.15$ and an apparent critical size of about 1.09. The value 1.34 requires a bond about 0.02 eV weaker.

## Program and output

```python
"""
Result under test: breaking dimers give a continuous family of island-size
distributions. With x = K*N/F and w = 3x/(4+3x), the scaled size at rank q is
  u(q) = (1-w)*(3/2)*(1-q^2) + w*(4/3)*(1-q^3).
K: net dimer dissociation rate; N: density of islands of three or more atoms/site;
F: flux/site; q: fraction of islands that are larger; u: size/mean size.
c = sigma*h/F, with sigma the capture number and h the monomer hop rate.
The rate equations use time in units of 1/F, so time equals coverage.
The lattice simulation uses point islands on a triangular lattice.
In it and in the metal example, K is the bare bond-breaking rate.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def weight(x):
    return 3*x/(4 + 3*x)


def ranked_size(q, w):
    return (1-w)*1.5*(1-q**2) + w*(4/3)*(1-q**3)


def pure_size(q, i):
    return (i+2)/(i+1)*(1-q**(i+1))


def mixed_variance(w):
    return (1-w)**2/5 + w*(1-w)/3 + w**2/7


def apparent_index(variance):
    return (1/variance - 3)/2


def island_density(c, K, coverage):
    upper = (3*coverage/c)**(1/3)
    return brentq(lambda N: N**3/3 + K*N**4/4 - coverage/c,
                  0, upper*1.01, xtol=1e-16)


def hierarchy(c, K, coverage):
    """Integrate monomers, dimers and every larger island size."""
    def rhs(t, y):
        a, d, N, z = y
        return [1 - 2*c*a*a - c*a*d - c*a*N + 2*K*d,
                c*a*a - c*a*d - K*d, c*a*d, c*a]

    def jac(t, y):
        a, d, N, z = y
        return np.array([[-4*c*a-c*d-c*N, -c*a+2*K, -c*a, 0],
                         [2*c*a-c*d, -c*a-K, 0, 0],
                         [c*d, c*a, 0, 0], [c, 0, 0, 0]])

    sol = solve_ivp(rhs, (0, coverage), [0, 0, 0, 0], method="Radau",
                    jac=jac, dense_output=True, rtol=1e-7,
                    atol=[1e-15, 1e-15, 1e-13, 1e-8])
    assert sol.success
    times = coverage*np.linspace(0, 1, 20001)**3
    values = sol.sol(times)
    clock = np.maximum.accumulate(values[3])
    steps = int(np.ceil(clock[-1]/0.25))
    dz = clock[-1]/steps
    source = np.interp(np.arange(2*steps+1)*dz/2, clock, values[1])
    length = int(clock[-1] + 8*np.sqrt(clock[-1]) + 20)
    n = np.zeros(length)

    def change(v, dimers):
        result = -v
        result[1:] += v[:-1]
        result[0] += dimers
        return result

    for j in range(steps):
        a, b, d = source[2*j:2*j+3]
        k1 = change(n, a)
        k2 = change(n + dz*k1/2, b)
        k3 = change(n + dz*k2/2, b)
        k4 = change(n + dz*k3, d)
        n += dz*(k1 + 2*k2 + 2*k3 + k4)/6
    s = np.arange(3, length+3)
    total = n.sum()
    mean = (s*n).sum()/total
    variance = (s*s*n).sum()/total/mean**2 - 1
    larger = 1 - np.cumsum(n)/total
    return dict(s=s, n=n, N=total, mean=mean, var=variance,
                larger=larger, monomers=sol.y[0, -1])


def numerical_rank(data, q):
    # The half-atom shift places the discrete step at its cell boundary.
    return np.interp(q, data["larger"][::-1],
                     ((data["s"]+0.5)/data["mean"])[::-1])


# Effective order from a numerically solved dimer balance.
def nucleation(a, K):
    dimers = brentq(lambda d: a*a - a*d - K*d, 0, a+1)
    return a*dimers


a0, K0, eps = 0.4, 0.7, 1e-4
order = (np.log(nucleation(a0*np.exp(eps), K0))
         - np.log(nucleation(a0*np.exp(-eps), K0)))/(2*eps)
assert abs(order - (3-a0/(a0+K0))) < 1e-6

# Variance of pure curves, including a non-integer index.
for index in (1, 1.5, 2):
    second = quad(lambda q: pure_size(q, index)**2, 0, 1)[0]
    assert abs(second-1-1/(2*index+3)) < 1e-9

# Finite mean size and the initial transient limit these comparisons.
ranks = np.array([0.3, 0.5, 0.7, 0.9])
print("RATE-EQUATION TEST AT FOUR RANKS")
for c, x, tolerance in ((1e11, 0, .015), (1e11, 1, .015),
                        (1e11, 8, .015), (1e9, 1, .04)):
    coverage = 0.1
    N = (coverage/(c*(1/3+x/4)))**(1/3)
    data = hierarchy(c, x/N, coverage)
    w = weight(x)
    error = np.max(abs(numerical_rank(data, ranks)-ranked_size(ranks, w)))
    assert error < tolerance
    assert abs(data["N"]/N-1) < 0.03
    if c == 1e11:
        assert abs(data["var"]-1/data["mean"]-mixed_variance(w)) < .006
        q_half = brentq(lambda q: ranked_size(q, w)-0.5, 0, 1)
        predicted = 1/(3*(1-w)*q_half+4*w*q_half**2)
        height = np.interp(.5, data["s"]/data["mean"],
                           data["n"]*data["mean"]/data["N"])
        assert abs(height-predicted) < .015
    print(f"c={c:.0e}, x={x}: mean size {data['mean']:.0f} atoms, "
          f"max rank error {error:.4f}")


def grow(K_over_F, seed, side=700, hop_over_F=1e5, target=16):
    """Deposit and diffuse atoms; dimers can break, larger islands cannot."""
    rng = np.random.default_rng(seed)
    sites = side*side
    moves = np.array([1, -1, side, -side, side-1, 1-side])
    size = np.zeros(sites, dtype=np.int32)
    owner = np.zeros(sites, dtype=np.int64)
    labels = np.arange(sites)
    pos = np.empty(0, dtype=np.int64)
    pool = moves[rng.integers(0, 6, 2000000)]
    used = 0
    expiry = {}
    formed = stable = atoms = 0
    max_steps = 150000
    arrivals = rng.poisson(sites/hop_over_F, max_steps)
    break_chance = K_over_F/hop_over_F
    for step in range(max_steps):
        count = len(pos)
        if used+count > len(pool):
            pool = moves[rng.integers(0, 6, 2000000)]
            used = 0
        pos = pos + pool[used:used+count]
        used += count
        parts = [pos, rng.integers(0, sites, arrivals[step])]
        released = []
        for site in expiry.pop(step, ()):
            if size[site] == 2:
                size[site] = 0
                released += [site, site+int(moves[rng.integers(6)])]
        if released:
            parts.append(np.array(released, dtype=np.int64))
        pos = np.concatenate(parts) % sites
        hit = size[pos] > 0
        if hit.any():
            for site in pos[hit].tolist():
                size[site] += 1
                if size[site] == 3:
                    stable += 1
                    atoms += 3
                else:
                    atoms += 1
            pos = pos[~hit]
        count = len(pos)
        owner[pos] = labels[:count]
        meeting = np.flatnonzero(owner[pos] != labels[:count])
        if len(meeting):
            keep = np.ones(count, dtype=bool)
            for j in meeting.tolist():
                site = int(pos[j])
                keep[j] = False
                if size[site] == 0:
                    size[site] = 2
                    keep[owner[site]] = False
                    formed += 1
                    if break_chance > 0:
                        end = step+int(rng.geometric(break_chance))
                        expiry.setdefault(end, []).append(site)
                else:
                    size[site] += 1
                    if size[site] == 3:
                        stable += 1
                        atoms += 3
                    else:
                        atoms += 1
            pos = pos[keep]
        if stable > 100 and atoms >= target*stable:
            break
    else:
        raise AssertionError("lattice run did not reach its target size")
    sizes = np.sort(size[size >= 3])
    u = sizes/sizes.mean()
    variance = u.var()
    fourth = np.mean((u-1)**4)
    error = np.sqrt((fourth-variance**2)/len(u))
    fifths = np.array([part.mean() for part in np.array_split(u, 5)])
    return dict(var=variance, error=error, fifths=fifths,
                count=len(u), coverage=(step+1)/hop_over_F,
                x=K_over_F*len(u)/sites, conversion=stable/formed,
                mean=sizes.mean(), middle=np.mean((u > .75) & (u < 1.25)))


print("LATTICE RUNS: h/F = 1e5, 700 x 700 sites")
runs = [grow(K, seed) for K, seed in ((0, 11), (100, 22), (2000, 33))]
for K, run in zip((0, 100, 2000), runs):
    print(f"K/F={K}: coverage {run['coverage']:.3f} ML, "
          f"{run['count']} islands, mean {run['mean']:.1f} atoms")
    print(f"  K*N/F {run['x']:.2f}, trimers/dimers formed "
          f"{run['conversion']:.3f}")
    print(f"  variance {run['var']:.4f} +/- {run['error']:.4f}, "
          f"share 0.75<u<1.25: {run['middle']:.3f}")
    print(f"  mean u, smallest/largest fifth: "
          f"{run['fifths'][0]:.3f} / {run['fifths'][-1]:.3f}")
for first, second in zip(runs[:-1], runs[1:]):
    noise = np.hypot(first["error"], second["error"])
    assert first["var"]-second["var"] > 3*noise
low = np.minimum(runs[0]["fifths"], runs[2]["fifths"])
high = np.maximum(runs[0]["fifths"], runs[2]["fifths"])
# Allowance for sampling noise where the limiting ranked sizes nearly cross.
assert np.all(runs[1]["fifths"] > low-.02)
assert np.all(runs[1]["fifths"] < high+.02)

# Rough round parameters for cold close-packed metal epitaxy.
kB = constants.k/constants.e
attempt, flux, coverage = 1e13, 0.01, 0.05
hop_barrier, bond, capture = 0.17, 0.18, 0.5
spacing_nm, temperature = 0.28, 150.0


def example(T, bond_energy=bond, sigma=capture):
    hop = attempt*np.exp(-hop_barrier/(kB*T))
    breakup = attempt*np.exp(-(hop_barrier+bond_energy)/(kB*T))
    c = sigma*hop/flux
    N = island_density(c, breakup/flux, coverage)
    x = breakup*N/flux
    w = weight(x)
    return dict(hop=hop, breakup=breakup, c=c, N=N, x=x, w=w,
                now=1+x/(1+x), app=apparent_index(mixed_variance(w)))


e = example(temperature)
site_density = 2/(np.sqrt(3)*(spacing_nm*1e-7)**2)
density_cm2 = e["N"]*site_density
print("EXAMPLE: rough cold fcc(111) metal-epitaxy regime, re-meeting ignored")
print(f"barrier {hop_barrier:.2f} eV, bond {bond:.2f} eV, "
      f"attempt rate {attempt:.0e} 1/s")
print(f"T {temperature:.0f} K, flux {flux:.2f} ML/s, "
      f"coverage {coverage:.2f} ML")
print(f"capture number {capture:.1f}, atom spacing {spacing_nm:.2f} nm")
print(f"hop rate {e['hop']:.3e} 1/s, dimer breakup {e['breakup']:.2f} 1/s")
print(f"dimer lifetime {1e3/e['breakup']:.1f} ms, "
      f"capture wait {1e3*e['N']/flux:.1f} ms")
print(f"N {e['N']:.3e} per site = {density_cm2:.3e} 1/cm2")
print(f"mean size {coverage/e['N']:.1f} atoms")
print(f"x {e['x']:.3f}, w {e['w']:.3f}, conversion p {1/(1+e['x']):.3f}")
print(f"i_now {e['now']:.3f}, variance {mixed_variance(e['w']):.4f}, "
      f"i_app {e['app']:.3f}")
q = np.linspace(0, 1, 2001)
gap = [np.max(abs(ranked_size(q, e["w"])-pure_size(q, i)))
       for i in (1, e["app"], 2)]
assert gap[1] < min(gap[0], gap[2])
print(f"max rank gap to i=1, i_app, i=2: "
      f"{gap[0]:.4f}, {gap[1]:.4f}, {gap[2]:.4f}")
print(f"density at u=0: i=1 {1/3:.4f}, example {1/(3+e['w']):.4f}, "
      f"i=2 {1/4:.4f}")
q_edge = .05
u_edge = ranked_size(q_edge, e["w"])
f_edge = 1/(3*(1-e["w"])*q_edge+4*e["w"]*q_edge**2)
f_one = (1-2*u_edge/3)**(-.5)/3
f_two = (1-3*u_edge/4)**(-2/3)/4 if u_edge < 4/3 else 0.0
assert f_edge > max(f_one, f_two)
print(f"near edge u={u_edge:.3f}: density i=1 {f_one:.2f}, "
      f"example {f_edge:.2f}, i=2 {f_two:.2f}")
for T in (120, 135, 150, 165, 180):
    r = example(T)
    print(f"T={T} K: x {r['x']:.3f}, i_now {r['now']:.3f}, "
          f"i_app {r['app']:.3f}")
window = [brentq(lambda T: example(T)["app"]-i, 80, 300) for i in (1.1, 1.9)]
print(f"i_app from 1.1 to 1.9: {window[0]:.1f} to {window[1]:.1f} K")

print("NEGLECTED EFFECTS AND UNCERTAINTY AT THE EXAMPLE")
full = hierarchy(e["c"], e["breakup"]/flux, coverage)
print(f"full hierarchy: variance {full['var']:.4f}, "
      f"i_app {apparent_index(full['var']):.3f}")
print(f"  after subtracting growth noise 1/S: i_app "
      f"{apparent_index(full['var']-1/full['mean']):.3f}")
trimer = attempt*np.exp(-(hop_barrier+2*bond)/(kB*temperature))
print(f"compact trimer breakup/capture {trimer*e['N']/flux:.1e}")
dimer_barrier = .30
dimer_hop = attempt*np.exp(-dimer_barrier/(kB*temperature))
dimer_loss = capture*dimer_hop*e["N"]/(e["breakup"]+flux/e["N"])
print(f"assumed dimer-motion barrier {dimer_barrier:.2f} eV: "
      f"loss to islands {dimer_loss:.4f}")
print(f"direct landing on islands, at most {coverage:.2f} of flux")
print(f"monomer/island density {full['monomers']/full['N']:.1e}")
print(f"i_app for bond -/+ 0.02 eV: "
      f"{example(temperature, bond-.02)['app']:.3f} / "
      f"{example(temperature, bond+.02)['app']:.3f}")
print(f"i_app for doubled capture number: "
      f"{example(temperature, sigma=2*capture)['app']:.3f}")
image_nm = 200
islands = int(round(density_cm2*(image_nm*1e-7)**2))
draws = ranked_size(np.random.default_rng(44).random((2000, islands)), e["w"])
draws /= draws.mean(axis=1)[:, None]
spread = apparent_index(draws.var(axis=1)).std()
print(f"{image_nm} nm square image: {islands} islands, "
      f"sampling spread of i_app {spread:.3f}")
print("no test failed")
```

Printed output:

```
RATE-EQUATION TEST AT FOUR RANKS
c=1e+11, x=0: mean size 695 atoms, max rank error 0.0065
c=1e+11, x=1: mean size 837 atoms, max rank error 0.0073
c=1e+11, x=8: mean size 1328 atoms, max rank error 0.0081
c=1e+09, x=1: mean size 182 atoms, max rank error 0.0249
LATTICE RUNS: h/F = 1e5, 700 x 700 sites
K/F=0: coverage 0.305 ML, 9274 islands, mean 16.0 atoms
  K*N/F 0.00, trimers/dimers formed 0.975
  variance 0.2164 +/- 0.0027, share 0.75<u<1.25: 0.336
  mean u, smallest/largest fifth: 0.360 / 1.668
K/F=100: coverage 0.228 ML, 6949 islands, mean 16.0 atoms
  K*N/F 1.42, trimers/dimers formed 0.504
  variance 0.1997 +/- 0.0029, share 0.75<u<1.25: 0.394
  mean u, smallest/largest fifth: 0.378 / 1.633
K/F=2000: coverage 0.116 ML, 3485 islands, mean 16.0 atoms
  K*N/F 14.22, trimers/dimers formed 0.103
  variance 0.1835 +/- 0.0039, share 0.75<u<1.25: 0.372
  mean u, smallest/largest fifth: 0.400 / 1.605
EXAMPLE: rough cold fcc(111) metal-epitaxy regime, re-meeting ignored
barrier 0.17 eV, bond 0.18 eV, attempt rate 1e+13 1/s
T 150 K, flux 0.01 ML/s, coverage 0.05 ML
capture number 0.5, atom spacing 0.28 nm
hop rate 1.942e+07 1/s, dimer breakup 17.40 1/s
dimer lifetime 57.5 ms, capture wait 45.9 ms
N 4.589e-04 per site = 6.758e+11 1/cm2
mean size 109.0 atoms
x 0.798, w 0.375, conversion p 0.556
i_now 1.444, variance 0.1764, i_app 1.335
max rank gap to i=1, i_app, i=2: 0.0624, 0.0093, 0.1042
density at u=0: i=1 0.3333, example 0.2963, i=2 0.2500
near edge u=1.435: density i=1 1.60, example 10.25, i=2 0.00
T=120 K: x 0.003, i_now 1.003, i_app 1.002
T=135 K: x 0.074, i_now 1.069, i_app 1.044
T=150 K: x 0.798, i_now 1.444, i_app 1.335
T=165 K: x 4.494, i_now 1.818, i_app 1.741
T=180 K: x 17.085, i_now 1.945, i_app 1.916
i_app from 1.1 to 1.9: 140.0 to 177.6 K
NEGLECTED EFFECTS AND UNCERTAINTY AT THE EXAMPLE
full hierarchy: variance 0.1803, i_app 1.273
  after subtracting growth noise 1/S: i_app 1.419
compact trimer breakup/capture 7.2e-07
assumed dimer-motion barrier 0.30 eV: loss to islands 0.0049
direct landing on islands, at most 0.05 of flux
monomer/island density 5.0e-03
i_app for bond -/+ 0.02 eV: 1.654 / 1.106
i_app for doubled capture number: 1.290
200 nm square image: 270 islands, sampling spread of i_app 0.317
no test failed
```
